# Equilibrium shape of a faceted crystal on a flat substrate: verification in Python

```python
"""Equilibrium shape of a crystal on a flat rigid substrate.

Result under test: at fixed volume the crystal of least energy is the free
Wulff shape cut by the substrate. Free facets lie at distance
scale*surface_energy from the Wulff centre; the contact plane lies at SIGNED
distance scale*(facet energy - adhesion energy), negative if the centre is
outside the crystal, below the contact plane.
Symbols: G100, G111 surface energies (J/m2); adhesion energy W (J/m2);
g_contact = G100 - W; unit shape = truncated shape for scale 1, whose lengths
are in J/m2; scale in nm per (J/m2). Contact is on a (100) facet.
Energies in J/m2*nm2 equal 1e-18 J.
"""
import numpy as np
from scipy.constants import e as CHARGE, k as BOLTZMANN
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import minimize
from scipy.spatial import HalfspaceIntersection

G100, G111, VOLUME = 1.6, 1.4, 500.0
W_WEAK, W_STRONG = 1.1, 2.0
TO_EV = 1e-18 / CHARGE
rng = np.random.default_rng(7)

# Facet order: contact, top, four sides, four upper {111}, four lower {111}
axes = [(0, 0, -1), (0, 0, 1), (1, 0, 0), (-1, 0, 0), (0, 1, 0), (0, -1, 0)]
diagonals = [(i, j, k) for k in (1, -1) for i in (1, -1) for j in (1, -1)]
NORMALS = np.array(axes + diagonals, float)
NORMALS /= np.linalg.norm(NORMALS, axis=1)[:, None]
BASIS = [np.linalg.svd(n[None])[2][1:].T for n in NORMALS]


def facet_energies(g_contact, count=14):
    return np.array([g_contact] + [G100] * 5 + [G111] * 8)[:count]


def polyhedron(distances, inside=np.zeros(3)):
    """Volume, facet areas and contact perimeter from plane distances."""
    n = NORMALS[:len(distances)]
    planes = np.c_[n, -distances]
    corners = HalfspaceIntersection(planes, inside).intersections
    on_plane = np.abs(corners @ n.T - distances) < 1e-9
    areas, rim = np.zeros(len(n)), 0.0
    for i in range(len(n)):
        p = corners[on_plane[:, i]]
        if len(p) < 3:
            continue
        q = (p - p.mean(axis=0)) @ BASIS[i]
        q = q[np.argsort(np.arctan2(q[:, 1], q[:, 0]))]
        r = np.roll(q, -1, axis=0)
        areas[i] = 0.5 * abs(np.sum(q[:, 0] * r[:, 1] - q[:, 1] * r[:, 0]))
        if i == 0:
            rim = np.hypot(*(r - q).T).sum()
    return distances @ areas / 3, areas, rim


def slice_area(z, g100=G100, g111=G111):
    c = np.sqrt(3) * g111 - np.abs(z)
    return 2 * c**2 - 4 * np.maximum(c - g100, 0)**2


def unit_volume(g_contact, g100=G100, g111=G111):
    """Volume of the unit shape by integrating horizontal slices."""
    kink = np.sqrt(3) * g111 - g100
    cuts = [z for z in (-kink, 0.0, kink) if -g_contact < z < g100]
    ends = [-g_contact] + cuts + [g100]
    return sum(quad(slice_area, a, b, args=(g100, g111))[0]
               for a, b in zip(ends[:-1], ends[1:]))


def blind_minimum(energies, starts, line=0.0):
    """Least energy over independent plane distances; no law is assumed."""
    def cost(y):
        v, areas, rim = polyhedron(np.exp(y / 10))
        s = (VOLUME / v)**(1 / 3)
        return (s**2 * (energies @ areas) + s * line * rim) / VOLUME**(2 / 3)
    runs = [minimize(cost, 10 * np.log(h), method="BFGS",
                     options=dict(gtol=1e-6, eps=1e-5, maxiter=150))
            for h in starts]
    best = min(runs, key=lambda r: r.fun)
    h = np.exp(best.x / 10)
    return h * (VOLUME / polyhedron(h)[0])**(1 / 3), best.fun


def locate_centre(h, energies):
    """Scale and centre from the FREE facets only, then contact distance."""
    n = NORMALS[:len(h)]
    matrix = np.c_[energies[1:], n[1:]]
    fit = np.linalg.lstsq(matrix, h[1:], rcond=None)[0]
    misfit = np.max(np.abs(matrix @ fit - h[1:]))
    return fit[0], h[0] - n[0] @ fit[1:], h[1] - n[1] @ fit[1:], misfit


# --- Blind minimisation against the truncated Wulff shape ---
blind = {}
for W, count in ((W_WEAK, 14), (W_STRONG, 10)):
    g_contact = G100 - W
    energies = facet_energies(g_contact, count)
    starts = [np.exp(0.08 * rng.normal(size=count)) for _ in range(3)]
    h, reduced = blind_minimum(energies, starts)
    scale, d_contact, d_top, misfit = locate_centre(h, energies)
    v_unit = unit_volume(g_contact)
    assert misfit < 5e-3
    assert abs(scale / (VOLUME / v_unit)**(1 / 3) - 1) < 1e-3
    assert abs(d_contact / scale - g_contact) < 3e-3
    assert abs(reduced / (3 * v_unit**(1 / 3)) - 1) < 1e-5
    blind[W] = (h, scale, d_contact, d_top, reduced)

# --- Same work per added volume on every facet, contact included ---
work_spread = 0.0
for W in (W_WEAK, W_STRONG):
    energies = facet_energies(G100 - W)
    middle = np.array([0, 0, W / 2])
    v, areas, _ = polyhedron(energies, middle)
    assert abs(v / unit_volume(G100 - W) - 1) < 1e-8
    assert abs(areas[0] / slice_area(W - G100) - 1) < 1e-8
    for i in np.flatnonzero(areas > 1e-6):
        step = np.zeros(14)
        step[i] = 1e-4
        vp, ap, _ = polyhedron(energies + step, middle)
        vm, am, _ = polyhedron(energies - step, middle)
        assert abs((vp - vm) / (2e-4 * areas[i]) - 1) < 1e-5
        work = energies @ (ap - am) / (vp - vm)
        work_spread = max(work_spread, abs(work - 2))
assert work_spread < 1e-5


# --- Lower bound on energy for convex and nonconvex competitors ---
def block_energy(filled, g_contact):
    padded = np.pad(filled, 1).astype(int)
    exposed = sum(np.abs(np.diff(padded, axis=k)).sum() for k in range(3))
    contact = filled[:, :, 0].sum()
    return G100 * (exposed - contact) + g_contact * contact


ratio_blocks, ratio_convex = [], []
for g_contact in (G100 - W_WEAK, G100 - W_STRONG, G100 + 0.2):
    # Repulsive contact: the free crystal sets the bound
    bound = 3 * unit_volume(min(g_contact, G100))**(1 / 3)
    for _ in range(1500):
        shape = (*rng.integers(2, 8, size=2), rng.integers(1, 7))
        filled = rng.random(shape) < rng.choice([0.6, 0.9, 0.97, 1.0])
        if filled.any():
            energy = block_energy(filled, g_contact)
            ratio_blocks.append(energy / filled.sum()**(2 / 3) / bound)
    for _ in range(400):
        h = np.exp(0.25 * rng.normal(size=14))
        v, areas, _ = polyhedron(h)
        energy = facet_energies(g_contact) @ areas
        ratio_convex.append(energy / v**(2 / 3) / bound)
assert min(ratio_blocks) > 1 and min(ratio_convex) > 1

# --- Triangular map from the unit cube to the unit shape ---
g_contact = G100 - W_WEAK
v_unit = unit_volume(g_contact)
z_grid = np.linspace(-g_contact, G100, 8001)
z_share = cumulative_trapezoid(slice_area(z_grid), z_grid, initial=0)
z_share /= z_share[-1]


def map_height(u):
    return np.interp(u, z_share, z_grid)


def half_length(x, z):
    return np.minimum(G100, np.sqrt(3) * G111 - abs(z) - np.abs(x))


d, mids = 0.002, (np.arange(30) + 0.5) / 30
divergences = []
for u in mids:
    z = map_height(u)
    dz = (map_height(u + d) - map_height(u - d)) / (2 * d)
    reach = min(G100, np.sqrt(3) * G111 - abs(z))
    x_grid = np.linspace(-reach, reach, 4001)
    share = cumulative_trapezoid(half_length(x_grid, z), x_grid, initial=0)
    share /= share[-1]
    x = np.interp(mids, share, x_grid)
    dx = (np.interp(mids + d, share, x_grid)
          - np.interp(mids - d, share, x_grid)) / (2 * d)
    dy = 2 * half_length(x, z)
    assert np.all(np.abs(dz * dx * dy / v_unit - 1) < 5e-3)
    divergences.extend(dz + dx + dy)
map_floor = 3 * v_unit**(1 / 3)
map_mean = np.mean(divergences)
cube_energy = block_energy(np.ones((1, 1, 1), bool), g_contact)
assert min(divergences) > map_floor * (1 - 3e-3)
assert map_floor < map_mean < cube_energy


# --- Spreading limit: one-block-thick sheets of fixed volume ---
def sheet_energy(n, W):
    sheet = np.ones((n, n, 1), bool)
    return block_energy(sheet, G100 - W) / n**(4 / 3)


spread = [sheet_energy(n, 2 * G100 + 0.2) for n in (50, 100, 200)]
compact = [sheet_energy(n, 2 * G100 - 0.2) for n in (50, 100, 200)]
assert 0 > spread[0] > spread[1] > spread[2]
assert 0 < compact[0] < compact[1] < compact[2]

# --- Worked example ---
print(f"inputs: G100 {G100} J/m2, G111 {G111} J/m2, volume {VOLUME:.0f} nm3")
v_free = unit_volume(G100)
f_free = 3 * VOLUME**(2 / 3) * v_free**(1 / 3)
print(f"free crystal: unit volume {v_free:.4f} (J/m2)^3, "
      f"energy {f_free * TO_EV:.1f} eV")
T_ANNEAL, LATTICE, LATTICE_SUB = 900.0, 0.39, 0.42
atom_volume = LATTICE**3 / 4
result = {}
for W in (W_WEAK, W_STRONG):
    g_contact = G100 - W
    v_unit = unit_volume(g_contact)
    scale = (VOLUME / v_unit)**(1 / 3)
    height = scale * (2 * G100 - W)
    area = scale**2 * slice_area(-g_contact)
    energy = 3 * VOLUME / scale
    result[W] = (scale, height, area, energy)
    h, b_scale, b_contact, b_top, reduced = blind[W]
    print(f"case W = {W} J/m2: contact energy {g_contact:.2f} J/m2")
    print(f"  unit volume {v_unit:.4f} (J/m2)^3, scale {scale:.4f} nm/(J/m2)")
    print(f"  distances from centre: (100) {scale * G100:.3f} nm, "
          f"(111) {scale * G111:.3f} nm")
    print(f"  contact plane signed distance {scale * g_contact:.3f} nm")
    print(f"  blind minimisation: scale {b_scale:.4f} nm/(J/m2), "
          f"contact distance {b_contact:.3f} nm")
    print(f"  W read back from blind shape "
          f"{G100 * (1 - b_contact / b_top):.3f} J/m2")
    print(f"  height {height:.3f} nm, width {2 * scale * G100:.3f} nm, "
          f"contact area {area:.2f} nm2")
    print(f"  energy {energy * TO_EV:.1f} eV, over free crystal "
          f"{energy / f_free:.4f}")
    excess = 2 * atom_volume / scale * 1e-18
    print(f"  2/scale {2 / scale:.4f} GPa, per atom {excess / CHARGE:.4f} eV, "
          f"pressure ratio {np.exp(excess / BOLTZMANN / T_ANNEAL):.2f}")
print(f"atom volume {atom_volume:.5f} nm3, anneal at {T_ANNEAL:.0f} K")
print("at fixed volume: W (J/m2), contact distance (nm), height (nm)")
for W in (0.0, 0.5, 1.0, 1.6, 2.4, 3.0):
    s = (VOLUME / unit_volume(G100 - W))**(1 / 3)
    print(f"  {W:.1f}  {s * (G100 - W):7.3f}  {s * (2 * G100 - W):7.3f}")
print(f"work per volume on unit facets: largest departure from 2 is "
      f"{work_spread:.1e}")
print(f"lowest competitor energy over bound: blocks {min(ratio_blocks):.4f}, "
      f"convex {min(ratio_convex):.4f}")
print(f"cube map (J/m2): floor {map_floor:.3f}, coarse-grid mean divergence "
      f"{map_mean:.3f}, cube energy {cube_energy:.3f}")
print(f"spreading limit W = {2 * G100:.1f} J/m2")

# --- Size of neglected effects, weak-adhesion case ---
scale, height, area, energy = result[W_WEAK]
LINE_EV, SLOPE, MODULUS, RESIDUAL = 0.3, 1.5e-4, 200.0, 0.005
h_line, _ = blind_minimum(facet_energies(G100 - W_WEAK),
                          [blind[W_WEAK][0]], LINE_EV / TO_EV)
shift_line = h_line[0] + h_line[1] - height
drop = SLOPE * (T_ANNEAL - 300)
hot = (VOLUME / unit_volume(G100 - drop - W_WEAK, G100 - drop,
                            G111 - drop))**(1 / 3)
shift_hot = hot * (2 * (G100 - drop) - W_WEAK) - height
assert shift_line > 0 and shift_hot < 0
misfit = LATTICE_SUB / LATTICE - 1
gain = W_WEAK * area * TO_EV
print(f"neglected effects, W = {W_WEAK} J/m2 (rough inputs):")
print(f"  contact-line energy {LINE_EV} eV/nm: height {shift_line:+.3f} nm")
print(f"  surface energies lower by {drop:.3f} J/m2 when hot "
      f"({SLOPE:.1e} J/m2/K): height {shift_hot:+.3f} nm")
print(f"  layer spacing {LATTICE / 2:.3f} nm, height in layers "
      f"{height / (LATTICE / 2):.1f}")
print(f"  adhesion gain W*area {gain:.1f} eV; biaxial modulus "
      f"{MODULUS:.0f} GPa")
for name, strain in (("residual", RESIDUAL), ("coherent", misfit)):
    elastic = MODULUS * strain**2 * VOLUME * TO_EV
    print(f"  {name} strain {100 * strain:.2f} %: at most {elastic:.1f} eV")
print("done: every assertion held")
```

Running it gives:

```
inputs: G100 1.6 J/m2, G111 1.4 J/m2, volume 500 nm3
free crystal: unit volume 16.7660 (J/m2)^3, energy 3019.0 eV
case W = 1.1 J/m2: contact energy 0.50 J/m2
  unit volume 12.4313 (J/m2)^3, scale 3.4262 nm/(J/m2)
  distances from centre: (100) 5.482 nm, (111) 4.797 nm
  contact plane signed distance 1.713 nm
  blind minimisation: scale 3.4262 nm/(J/m2), contact distance 1.713 nm
  W read back from blind shape 1.100 J/m2
  height 7.195 nm, width 10.964 nm, contact area 82.03 nm2
  energy 2732.5 eV, over free crystal 0.9051
  2/scale 0.5837 GPa, per atom 0.0540 eV, pressure ratio 2.01
case W = 2.0 J/m2: contact energy -0.40 J/m2
  unit volume 5.0584 (J/m2)^3, scale 4.6237 nm/(J/m2)
  distances from centre: (100) 7.398 nm, (111) 6.473 nm
  contact plane signed distance -1.849 nm
  blind minimisation: scale 4.6237 nm/(J/m2), contact distance -1.849 nm
  W read back from blind shape 2.000 J/m2
  height 5.548 nm, width 14.796 nm, contact area 159.87 nm2
  energy 2024.9 eV, over free crystal 0.6707
  2/scale 0.4326 GPa, per atom 0.0400 eV, pressure ratio 1.68
atom volume 0.01483 nm3, anneal at 900 K
at fixed volume: W (J/m2), contact distance (nm), height (nm)
  0.0    4.962    9.923
  0.5    3.495    8.578
  1.0    2.020    7.406
  1.6    0.000    6.251
  2.4   -4.687    4.687
  3.0  -15.866    2.267
work per volume on unit facets: largest departure from 2 is 3.7e-08
lowest competitor energy over bound: blocks 1.2005, convex 1.0142
cube map (J/m2): floor 6.950, coarse-grid mean divergence 7.596, cube energy 8.500
spreading limit W = 3.2 J/m2
neglected effects, W = 1.1 J/m2 (rough inputs):
  contact-line energy 0.3 eV/nm: height +0.019 nm
  surface energies lower by 0.090 J/m2 when hot (1.5e-04 J/m2/K): height -0.096 nm
  layer spacing 0.195 nm, height in layers 36.9
  adhesion gain W*area 563.2 eV; biaxial modulus 200 GPa
  residual strain 0.50 %: at most 15.6 eV
  coherent strain 7.69 %: at most 3693.2 eV
done: every assertion held
```
